# One Effective Phonon for Several Intervalley Modes of Energetic Electrons: a program that tests the result

```python
"""
Result under test: for electrons far above all phonon energies, at zero
lattice temperature, several constant-coupling intervalley modes act like one
mode with
    Z_eff D_eff^2 = sum Z D^2,
    eps_eff       = sum Z D^2 / sum (Z D^2 / eps).
It reproduces the total emission rate W and the energy-loss rate P.
Symbols: eps phonon energy (eV), D coupling (1e8 eV/cm), Z number of final
valleys, E electron energy (eV), g density of states per valley and spin,
V variance of phonon energy weighted by Z D^2 / eps.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

HBAR, QE, M0 = sc.hbar, sc.e, sc.m_e
KB_EV = sc.k / sc.e
DUNIT = 1e8 * QE * 100.0          # 1e8 eV/cm expressed in J/m

# Rough, rounded silicon-like parameters
RHO = 2330.0                      # kg/m^3
M_LONG, M_TRANS = 0.9, 0.2        # units of the free-electron mass
M_DOS = (M_LONG * M_TRANS**2) ** (1 / 3)
MASS = M_DOS * M0
ALPHA = 0.5                       # nonparabolicity, 1/eV
XI, SOUND = 9.0, 9000.0           # acoustic potential eV, velocity m/s
GAP = 1.1                         # eV
E0 = 0.5                          # electron energy, eV

# Columns: phonon energy, coupling, number of final valleys
SILICON = np.array([[0.020, 0.8, 1], [0.060, 11.0, 1],
                    [0.020, 0.3, 4], [0.050, 2.0, 4], [0.060, 2.0, 4]])
WIDE = np.array([[0.020, 3.0, 1], [0.060, 3.0, 1]])


def shape(energy, alpha):
    return (energy * (1 + alpha * energy)) ** 0.5 * (1 + 2 * alpha * energy)


def dos(energy, alpha=0.0):
    """States per J, m^3, valley and spin."""
    if energy <= 0:
        return 0.0
    return ((2 * MASS) ** 1.5 * QE**0.5 * shape(energy, alpha)
            / (4 * np.pi**2 * HBAR**3))


def bose(energy, temp):
    return 0.0 if temp == 0 else 1 / np.expm1(energy / (KB_EV * temp))


def rates(modes, energy, alpha=0.0, temp=0.0):
    """Total scattering rate (1/s) and net energy-loss rate (eV/s)."""
    total = loss = 0.0
    for eps, coupling, valleys in modes:
        c = (np.pi * HBAR * valleys * (coupling * DUNIT) ** 2
             / (RHO * eps * QE))
        n = bose(eps, temp)
        emit = c * (n + 1) * dos(energy - eps, alpha)
        absorb = c * n * dos(energy + eps, alpha)
        total += emit + absorb
        loss += eps * (emit - absorb)
    return total, loss


def effective(modes, valleys):
    strength = modes[:, 2] * modes[:, 1] ** 2
    eps = strength.sum() / (strength / modes[:, 0]).sum()
    return np.array([[eps, np.sqrt(strength.sum() / valleys), valleys]])


def variance(modes):
    weight = modes[:, 2] * modes[:, 1] ** 2 / modes[:, 0]
    mean = np.average(modes[:, 0], weights=weight)
    return np.average((modes[:, 0] - mean) ** 2, weights=weight)


def errors(modes, single, energy, alpha=0.0, temp=0.0):
    true = np.array(rates(modes, energy, alpha, temp))
    return np.array(rates(single, energy, alpha, temp)) / true - 1


# Golden-rule rates from a direct count of states in an ellipsoidal valley,
# averaged over a window of initial energies.
low, high, npts = 0.3, 0.5, 120
axis = (np.arange(npts) + 0.5) / npts
kmax = [np.sqrt(2 * m * M0 * high * QE) / HBAR
        for m in (M_TRANS, M_TRANS, M_LONG)]
kx, ky, kz = [axis * k for k in kmax]
final = (HBAR**2 / (2 * M0 * QE)
         * (kx[:, None, None] ** 2 / M_TRANS
            + ky[None, :, None] ** 2 / M_TRANS
            + kz[None, None, :] ** 2 / M_LONG))
cell = 8 * np.prod(kmax) / npts**3 / (2 * np.pi) ** 3
counted = np.zeros(2)
for eps, coupling, valleys in SILICON:
    number = np.count_nonzero((final > low - eps) & (final < high - eps))
    element = HBAR**2 * (coupling * DUNIT) ** 2 / (2 * RHO * eps * QE)
    rate = (2 * np.pi / HBAR * element * valleys * number * cell
            / ((high - low) * QE))
    counted += np.array([rate, eps * rate])
for j in range(2):
    average = quad(lambda e: rates(SILICON, e)[j], low, high)[0] / (high - low)
    assert abs(counted[j] / average - 1) < 3e-3

# High-energy sums determine the effective parameters for random mode sets.
rng = np.random.default_rng(4)
for _ in range(20):
    trial = np.column_stack([rng.uniform(0.01, 0.07, 5),
                             rng.uniform(0.3, 10, 5),
                             rng.integers(1, 5, 5)])
    w, p = rates(trial, 1000.0)
    eps_found = p / w
    unit_rate = rates([[eps_found, 1.0, 5]], 1000.0)[0]
    single = effective(trial, 5)[0]
    assert abs(eps_found / single[0] - 1) < 1e-4
    assert abs(np.sqrt(w / unit_rate) / single[1] - 1) < 1e-4

# Leading error laws, including a nonparabolic band.
wide_one = effective(WIDE, 2)
v_wide = variance(WIDE)
for alpha in (0.0, ALPHA):
    e_test = 20.0
    g0 = float(shape(e_test, alpha))
    g1 = float(mp.diff(lambda x: shape(x, alpha), e_test))
    g2 = float(mp.diff(lambda x: shape(x, alpha), e_test, 2))
    found = errors(WIDE, wide_one, e_test, alpha)
    law = np.array([-v_wide * g2 / (2 * g0),
                    v_wide * g1 / (wide_one[0, 0] * g0)])
    assert np.all(abs(found / law - 1) < 0.02)
    w, p = rates(WIDE, e_test, alpha)
    assert abs((wide_one[0, 0] - p / w) / (v_wide * g1 / g0) - 1) < 0.02

# In a parabolic band at zero lattice temperature, the effective rates
# are upper bounds above the largest phonon energy,
# and the bound fails between the first true threshold and the effective one.
si_one = effective(SILICON, 5)
for modes, single in ((SILICON, si_one), (WIDE, wide_one)):
    for energy in np.linspace(0.0601, 2.0, 300):
        assert np.all(errors(modes, single, energy) > -1e-13)
assert rates(WIDE, 0.025)[0] > 0 and rates(wide_one, 0.025)[0] == 0

# The leading net loss does not depend on lattice temperature.
assert abs(rates(SILICON, 1000, 0, 300)[1] / rates(SILICON, 1000)[1] - 1) < 1e-3
assert rates(SILICON, 1000, 0, 300)[0] > 1.1 * rates(SILICON, 1000)[0]


def acoustic(energy, temp):
    """Spherical-valley acoustic rate and loss, integrated over wave number."""
    k = np.sqrt(2 * MASS * energy * QE) / HBAR
    ks = MASS * SOUND / HBAR
    pref = ((XI * QE) ** 2 * MASS * k**2
            / (4 * np.pi * RHO * SOUND * HBAR**2))
    unit = HBAR * SOUND * k / QE
    out = []
    for power in (2, 3):
        emit = quad(lambda x: x**power * (1 + bose(unit * x, temp)),
                    0, 2 * (1 - ks / k))[0]
        absorb = 0.0
        if temp > 0:
            absorb = quad(lambda x: x**power * bose(unit * x, temp),
                          0, 2 * (1 + ks / k))[0]
        out.append(pref * (emit + absorb if power == 2
                           else unit * (emit - absorb)))
    return np.array(out)


def acoustic_by_angle(energy, temp):
    """Same quantities from final directions with energy conservation."""
    k = np.sqrt(2 * MASS * energy * QE) / HBAR
    ratio = HBAR * SOUND * k / (energy * QE)
    nodes, weights = np.polynomial.legendre.leggauss(80)
    result = np.zeros(2)
    for node, weight in zip(nodes, weights):
        theta = np.pi * (node + 1) / 2
        c = np.cos(theta)

        def distance(x):
            return np.sqrt((x - c) ** 2 + np.sin(theta) ** 2)

        for sign in ((1, -1) if temp > 0 else (1,)):
            bracket = (0.5, 1.0) if sign == 1 else (1.0, 1.5)
            x = brentq(lambda y: y * y + sign * ratio * distance(y) - 1,
                       *bracket)
            q = distance(x)
            quantum = HBAR * SOUND * k * q / QE
            occupation = bose(quantum, temp) + (1 if sign == 1 else 0)
            slope = (HBAR**2 * k * x / MASS
                     + sign * HBAR * SOUND * (x - c) / q)
            element = HBAR * (XI * QE) ** 2 * k * q / (2 * RHO * SOUND)
            part = (weight * np.pi / 2 * np.sin(theta) * (k * x) ** 2
                    * element * occupation / (2 * np.pi * HBAR * slope))
            result += part * np.array([1.0, sign * quantum])
    return result


for temp in (0.0, 300.0):
    assert np.allclose(acoustic(E0, temp), acoustic_by_angle(E0, temp),
                       rtol=2e-3, atol=0)

# Occupation of final states for a hot Maxwellian of mean energy E0.
density = 1e24                    # 1/m^3
kte = 2 * E0 / 3                  # eV
nc = 12 * (MASS * kte * QE / (2 * np.pi * HBAR**2)) ** 1.5
norm = quad(lambda e: 12 * dos(e) * np.exp(-e / kte) * QE, 0, 40 * kte)[0]
assert abs(norm / nc - 1) < 1e-5
occupied = density / nc * np.exp(-(E0 - si_one[0, 0]) / kte)

# Worked example
strength = SILICON[:, 2] * SILICON[:, 1] ** 2
arithmetic = np.average(SILICON[:, 0], weights=strength)
v_si = variance(SILICON)
w0, p0 = rates(SILICON, E0)
w1, p1 = rates(si_one, E0)
eps_local = p0 / w0
d_local = np.sqrt(w0 / rates([[eps_local, 1.0, 5]], E0)[0])
second = np.average(SILICON[:, 0] ** 2, weights=strength / SILICON[:, 0])
straggling = si_one[0, 0] ** 2 / second - 1
assert abs(straggling + v_si / (v_si + si_one[0, 0] ** 2)) < 1e-12

print("Modes: energy meV, D 1e8 eV/cm, valleys")
for eps, coupling, valleys in SILICON:
    print(f"  {1000*eps:.0f}, {coupling:.1f}, {valleys:.0f}")
print(f"Mass density: {RHO/1000:.2f} g/cm3")
print(f"Masses long., transv.: {M_LONG}, {M_TRANS} m0")
print(f"Density-of-states mass: {M_DOS:.4f} m0")
print(f"Electron energy: {E0:.2f} eV")
print(f"Sum Z D^2: {strength.sum():.2f} (1e8 eV/cm)^2")
print(f"Sum Z D^2/eps: {(strength/SILICON[:,0]).sum()/1000:.4f}"
      " (1e8 eV/cm)^2/meV")
print(f"Effective phonon energy: {1000*si_one[0,0]:.2f} meV")
print(f"Effective phonon energy / k_B: {si_one[0,0]/KB_EV:.0f} K")
print(f"Effective D, 5 valleys: {si_one[0,1]:.3f} 1e8 eV/cm")
print(f"Arithmetic mean energy: {1000*arithmetic:.2f} meV")
print(f"Variance V: {1e6*v_si:.2f} meV^2")
print(f"True emission rate: {w0*1e-12:.3f} 1/ps")
print(f"Effective emission rate: {w1*1e-12:.3f} 1/ps")
print(f"True energy loss: {p0*1e-12:.4f} eV/ps")
print(f"Effective energy loss: {p1*1e-12:.4f} eV/ps")
for energy in (0.1, 0.2, E0):
    er = 100 * errors(SILICON, si_one, energy)
    print(f"Errors W, P at {energy:.1f} eV: {er[0]:.4f}, {er[1]:.4f} %")
print(f"Leading error laws W, P at {E0} eV: {100*v_si/(8*E0**2):.4f}, "
      f"{100*v_si/(2*E0*si_one[0,0]):.4f} %")
print(f"Local matched energy: {1000*eps_local:.2f} meV")
print(f"Local matched D: {d_local:.3f} 1e8 eV/cm")
print(f"Second-moment error: {100*straggling:.2f} %")

wide_arith = np.average(WIDE[:, 0], weights=WIDE[:, 2] * WIDE[:, 1] ** 2)
naive = wide_one.copy()
naive[0, 0] = wide_arith
er = 100 * errors(WIDE, wide_one, E0)
en = 100 * errors(WIDE, naive, E0)
print(f"Wide set: 20 and 60 meV, D each {WIDE[0,1]:.1f} 1e8 eV/cm, Z=1")
print(f"Wide harmonic energy: {1000*wide_one[0,0]:.2f} meV")
print(f"Wide arithmetic energy: {1000*wide_arith:.2f} meV")
print(f"Wide variance V: {1e6*v_wide:.1f} meV^2")
print(f"Wide harmonic errors W, P: {er[0]:.3f}, {er[1]:.3f} %")
print(f"Wide arithmetic errors W, P: {en[0]:.2f}, {en[1]:.2f} %")

w300, p300 = rates(SILICON, E0, temp=300)
e300 = 100 * errors(SILICON, si_one, E0, temp=300)
print(f"300 K / 0 K factors W, P: {w300/w0:.3f}, {p300/p0:.3f}")
print(f"Effective-mode errors at 300 K: {e300[0]:.2f}, {e300[1]:.2f} %")
print(f"Acoustic inputs: {XI:.0f} eV, {SOUND/1000:.0f} km/s")
for temp, wt, pt in ((0, w0, p0), (300, w300, p300)):
    ac = acoustic(E0, temp)
    print(f"Spherical-valley acoustic/intervalley W, P at {temp} K: "
          f"{100*ac[0]/wt:.1f}, {100*ac[1]/pt:.1f} %")
wk, pk = rates(SILICON, E0, ALPHA)
ek = 100 * errors(SILICON, si_one, E0, ALPHA)
print(f"Nonparabolicity: {ALPHA:.1f} 1/eV")
print(f"Nonparabolic factors W, P: {wk/w0:.3f}, {pk/p0:.3f}")
print(f"Nonparabolic errors W, P: {ek[0]:.4f}, {ek[1]:.4f} %")
print(f"Cold-lattice intervalley broadening hbar W: {1000*HBAR*w0/QE:.2f} meV")
print(f"Pauli blocking at {density*1e-6:.0e} cm^-3: {100*occupied:.4f} %")
no_low = effective(SILICON[SILICON[:, 0] > 0.03], 5)
print(f"Energy without 20 meV modes: {1000*no_low[0,0]:.2f} meV")
print(f"D without 20 meV modes: {no_low[0,1]:.3f} 1e8 eV/cm")
print(f"Rough gap {GAP:.1f} eV; margin above E: {GAP-E0:.1f} eV")
print("all good")
```

Printed output:

```
Modes: energy meV, D 1e8 eV/cm, valleys
  20, 0.8, 1
  60, 11.0, 1
  20, 0.3, 4
  50, 2.0, 4
  60, 2.0, 4
Mass density: 2.33 g/cm3
Masses long., transv.: 0.9, 0.2 m0
Density-of-states mass: 0.3302 m0
Electron energy: 0.50 eV
Sum Z D^2: 154.00 (1e8 eV/cm)^2
Sum Z D^2/eps: 2.6533 (1e8 eV/cm)^2/meV
Effective phonon energy: 58.04 meV
Effective phonon energy / k_B: 674 K
Effective D, 5 valleys: 5.550 1e8 eV/cm
Arithmetic mean energy: 58.70 meV
Variance V: 38.37 meV^2
True emission rate: 16.209 1/ps
Effective emission rate: 16.209 1/ps
True energy loss: 0.9401 eV/ps
Effective energy loss: 0.9408 eV/ps
Errors W, P at 0.1 eV: 0.2117, 0.9115 %
Errors W, P at 0.2 eV: 0.0217, 0.2448 %
Errors W, P at 0.5 eV: 0.0024, 0.0761 %
Leading error laws W, P at 0.5 eV: 0.0019, 0.0661 %
Local matched energy: 58.00 meV
Local matched D: 5.548 1e8 eV/cm
Second-moment error: -1.13 %
Wide set: 20 and 60 meV, D each 3.0 1e8 eV/cm, Z=1
Wide harmonic energy: 30.00 meV
Wide arithmetic energy: 40.00 meV
Wide variance V: 300.0 meV^2
Wide harmonic errors W, P: 0.017, 1.105 %
Wide arithmetic errors W, P: -25.79, 0.02 %
300 K / 0 K factors W, P: 1.277, 0.985
Effective-mode errors at 300 K: -1.96, 0.06 %
Acoustic inputs: 9 eV, 9 km/s
Spherical-valley acoustic/intervalley W, P at 0 K: 14.7, 4.6 %
Spherical-valley acoustic/intervalley W, P at 300 K: 38.4, 4.4 %
Nonparabolicity: 0.5 1/eV
Nonparabolic factors W, P: 1.593, 1.592
Nonparabolic errors W, P: -0.0019, 0.1334 %
Cold-lattice intervalley broadening hbar W: 10.67 meV
Pauli blocking at 1e+18 cm^-3: 0.0201 %
Energy without 20 meV modes: 58.77 meV
D without 20 meV modes: 5.532 1e8 eV/cm
Rough gap 1.1 eV; margin above E: 0.6 eV
all good
```
